# Coulomb Radial Functions from Laplace's Contour Integral: Bound and Continuum: a numerical check

```python
"""
Result under test: the regular Coulomb radial function R = r^l U, U(0) = 1, is
  U = (1/A) (1/(2 pi i)) closed integral of exp(z r) f(z) dz,
  f = (z^2 + 2E)^l ((z - kappa)/(z + kappa))^(Z/kappa), kappa = sqrt(-2E),
for bound, threshold and continuum energies alike. The contour encloses both
singular points +kappa and -kappa. At nu = Z/kappa = n > l they remain apart:
-kappa is a pole and +kappa a zero. They merge only at E = 0.
Atomic units: r in bohr, E in hartree, Z nuclear charge, l angular momentum,
k = sqrt(2E) wave number, eta = Z/k. A is the integral at r = 0.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, jv, loggamma


def energy_of(nu, Z):
    return -Z**2 / (2 * nu**2)


def kernel(z, E, l, Z):
    if E == 0:
        return z**(2 * l) * np.exp(-2 * Z / z)
    kappa = np.sqrt(complex(-2 * E, 0.0))
    ratio = (z - kappa) / (z + kappa)
    return (z**2 + 2 * E)**l * np.exp(Z / kappa * np.log(ratio))


def closed_integral(r, E, l, Z, center=0.0, radius=None, points=600):
    """(1/(2 pi i)) times the counterclockwise integral.

    Without a radius the path is an ellipse with foci +kappa and -kappa;
    it stays near them, so that exp(z r) causes little cancellation.
    """
    if radius is None:
        across = math.sqrt(0.25 + max(-2 * E, 0.0))
        upward = math.sqrt(0.25 + max(2 * E, 0.0))
    else:
        across = upward = radius
    angle = 2 * np.pi * (np.arange(points) + 0.5) / points
    z = center + across * np.cos(angle) + 1j * upward * np.sin(angle)
    weight = upward * np.cos(angle) + 1j * across * np.sin(angle)
    return np.mean(weight * np.exp(z * r) * kernel(z, E, l, Z))


def prefactor(E, l, Z):
    product = math.prod(Z**2 + 2 * m**2 * E for m in range(1, l + 1))
    return -2**(2 * l + 1) / math.factorial(2 * l + 1) * Z * product


def contour_U(r, E, l, Z):
    value = closed_integral(r, E, l, Z) / prefactor(E, l, Z)
    assert abs(value.imag) < 1e-8 * (1 + abs(value))
    return value.real


def series_U(r, E, l, Z, digits=50):
    """Power series generated directly by the differential equation."""
    with mp.workdps(digits):
        r, E, Z = mp.mpf(r), mp.mpf(E), mp.mpf(Z)
        older, term, total, j = mp.mpf(0), mp.mpf(1), mp.mpf(1), 0
        small = mp.mpf(10)**(-digits)
        while j < 20 or abs(term) + abs(older) > small:
            new = -(2 * Z * r * term + 2 * E * r**2 * older)
            new /= (j + 1) * (j + 2 * l + 2)
            older, term = term, new
            total += term
            j += 1
        return float(total)


def exponent_at(point, E, l, Z, radius):
    """(1/(2 pi i)) closed integral of f'/f, from the equation for f."""
    angle = 2 * np.pi * (np.arange(400) + 0.5) / 400
    step = radius * np.exp(1j * angle)
    z = point + step
    return np.mean(step * (2 * l * z + 2 * Z) / (z**2 + 2 * E))


def bound_U(r, n, l, Z):
    kappa = Z / n
    poly = eval_genlaguerre(n - l - 1, 2 * l + 1, 2 * kappa * r)
    return np.exp(-kappa * r) * poly / math.comb(n + l, 2 * l + 1)


def bound_norm(n, l, Z):
    kappa = Z / n
    top = n * math.factorial(2 * l + 1)**2 * math.factorial(n - l - 1)
    return top / (math.factorial(n + l) * kappa * (2 * kappa)**(2 * l + 2))


def growth_coefficient(nu, l, Z):
    kappa = Z / nu
    inverse_gamma = float(mp.rgamma(l + 1 - nu))
    return (math.factorial(2 * l + 1) * inverse_gamma
            * (2 * kappa)**(-l - 1 - nu))


def open_loop(r, nu, l, Z, power=0):
    """Loop from minus infinity round -kappa only; power inserts z^power."""
    kappa = Z / nu
    mu, h = kappa / 2, 0.04
    count = int(math.sqrt(1 + 45 / (mu * r)) / h) + 1
    theta = h * np.arange(-count, count + 1)
    s = mu * (1 + 1j * theta)**2
    ds = 2j * mu * (1 + 1j * theta) * h
    f = s**(l - nu) * (2 * kappa - s)**(l + nu)
    z = s - kappa
    return (np.sum(z**power * np.exp(z * r) * f * ds) / (2j * np.pi)).real


def continuum_constants(k, l, Z):
    eta = Z / k
    log_gamma = loggamma(l + 1 - 1j * eta)
    amplitude = math.factorial(2 * l + 1) / (
        2**l * k**(l + 1) * math.exp(math.pi * eta / 2 + log_gamma.real))
    return amplitude, log_gamma.imag


def continuum_wave(r, k, l, Z):
    sigma = continuum_constants(k, l, Z)[1]
    return math.sin(k * r + Z / k * math.log(2 * k * r)
                    - l * math.pi / 2 + sigma)


# Symbolic reduction of the radial equation and the total derivative.
rs, zs, ks, Zs = sp.symbols("r z kappa Z", positive=True)
ls, Es = sp.symbols("l E", real=True)
Us = sp.Function("U")(rs)
Rs = rs**ls * Us
radial = (sp.diff(Rs, rs, 2) + 2 * sp.diff(Rs, rs) / rs
          + (2 * Es + 2 * Zs / rs - ls * (ls + 1) / rs**2) * Rs)
reduced = (rs * sp.diff(Us, rs, 2) + 2 * (ls + 1) * sp.diff(Us, rs)
           + (2 * Es * rs + 2 * Zs) * Us)
assert sp.simplify(sp.expand(radial * rs**(1 - ls) - reduced)) == 0
fs = (zs - ks)**(ls + Zs / ks) * (zs + ks)**(ls - Zs / ks)
boundary = sp.exp(zs * rs) * (zs**2 - ks**2) * fs
left = sp.diff(boundary, zs) / (sp.exp(zs * rs) * fs)
right = rs * (zs**2 - ks**2) + 2 * (ls + 1) * zs + 2 * Zs
assert sp.simplify(sp.expand(left - right)) == 0

# One contour formula against the series, on both sides of threshold.
worst = 0.0
for Z in (1.0, 1.7):
    for l in (0, 1, 2):
        for E in (energy_of(2.8, Z), energy_of(3, Z), -1e-5, 0.0,
                  1e-5, 0.125, 0.6):
            A_num = closed_integral(0.0, E, l, Z)
            A = prefactor(E, l, Z)
            assert abs(A_num - A) < 1e-9 * (1 + abs(A))
            for r in (0.3, 2.0, 5.0, 8.0):
                ref = series_U(r, E, l, Z)
                error = abs(contour_U(r, E, l, Z) - ref) / (1 + abs(ref))
                worst = max(worst, error)
assert worst < 1e-7

# Exponents: general branch points, but a pole and a zero at nu = n.
for nu in (2.8, 3.0):
    kap = 1 / nu
    for sign in (-1, 1):
        found = exponent_at(sign * kap, energy_of(nu, 1), 1, 1, kap)
        assert abs(found - (1 + sign * nu)) < 1e-10

# Residue at -kappa alone, bound functions and norms.
for n, l in ((1, 0), (3, 0), (3, 1), (4, 1), (5, 2)):
    Z = 1.7
    E = energy_of(n, Z)
    for r in (0.5, 3.0, 7.0):
        pole = closed_integral(r, E, l, Z, -Z / n, Z / n)
        value = pole.real / prefactor(E, l, Z)
        assert abs(value - bound_U(r, n, l, Z)) < 1e-8
        assert abs(series_U(r, E, l, Z) - bound_U(r, n, l, Z)) < 1e-9
    norm = quad(lambda r: (r**(l + 1) * bound_U(r, n, l, Z))**2,
                0, 50 * n / Z, limit=300, epsabs=0, epsrel=1e-10)[0]
    assert abs(norm / bound_norm(n, l, Z) - 1) < 1e-8

# For nu = 1,...,l the integral and A vanish together; the limit is finite.
for nu in (1, 2):
    E = energy_of(nu, 1)
    assert abs(closed_integral(2.0, E, 2, 1)) < 1e-10
    near = contour_U(2.0, E * (1 + 1e-5), 2, 1)
    assert abs(near - series_U(2.0, E, 2, 1)) < 1e-4

# Exponential growth; extrapolation in 1/r removes the first correction.
for nu, l in ((0.6, 0), (1.0, 1), (2.9, 1), (3.1, 1)):
    ratios = []
    for r in (400.0, 800.0):
        if nu < 2:
            r = r / 4
        leading = (growth_coefficient(nu, l, 1) * math.exp(r / nu)
                   * r**(-l - 1 - nu))
        ratios.append(series_U(r, energy_of(nu, 1), l, 1, 100) / leading)
    assert abs(2 * ratios[1] - ratios[0] - 1) < 3e-3

# Open loop: solves the equation, decays, and is singular unless nu = n.
for nu in (2.4, 3.0):
    E, l, r = energy_of(nu, 1), 1, 4.0
    W0, W1, W2 = (open_loop(r, nu, l, 1, p) for p in (0, 1, 2))
    residual = r * W2 + 2 * (l + 1) * W1 + (2 * E * r + 2) * W0
    assert abs(residual) < 1e-9 * (abs(r * W2) + abs(W1) + abs(W0))
    origin = 1e-3**(2 * l + 1) * open_loop(1e-3, nu, l, 1)
    limit = math.factorial(2 * l) * math.sin(math.pi * (nu - l)) / math.pi
    assert abs(origin - limit) < 5e-3
decay = []
for r in (40.0, 80.0):
    leading = ((2 / 2.4)**3.4 * r**0.4 * math.exp(-r / 2.4)
               / math.gamma(1.4))
    decay.append(open_loop(r, 2.4, 1, 1) / leading)
assert abs(2 * decay[1] - decay[0] - 1) < 3e-3
for n, l in ((3, 1), (4, 1), (4, 2)):
    closed = (-1)**(n + l) * prefactor(energy_of(n, 1), l, 1)
    assert abs(open_loop(4.0, n, l, 1)
               - closed * series_U(4.0, energy_of(n, 1), l, 1)) < 1e-9

# Continuum amplitude and phase: the error must fall like 1/r.
for k, l in ((0.5, 1), (0.8, 0), (0.8, 2)):
    amp = continuum_constants(k, l, 1)[0]
    errors = []
    for start in (200.0, 800.0):
        gaps = []
        for shift in np.linspace(0, 2 * math.pi / k, 13):
            r = start + float(shift)
            u = r**(l + 1) * series_U(r, k**2 / 2, l, 1,
                                      60 + int(k * r / 2))
            gaps.append(abs(u / amp - continuum_wave(r, k, l, 1)))
        errors.append(max(gaps))
    assert errors[1] < 0.02 and 3 < errors[0] / errors[1] < 5

# Threshold: the merged essential singularity gives a Bessel function.
for l in (0, 1, 2):
    for r in (0.5, 5.0, 12.0):
        bessel = (math.factorial(2 * l + 1) * jv(2 * l + 1, math.sqrt(8 * r))
                  / (2 * r)**(l + 0.5))
        assert abs(contour_U(r, 0.0, l, 1) - bessel) < 1e-9

# Worked example.
Z, l, k = 1, 1, 0.5
hartree_eV = physical_constants["Hartree energy in eV"][0]
print(f"Example: Z = {Z}, l = {l}; lengths in bohr, energies in hartree")
print(f"Largest scaled error, contour against series: {worst:.1e}")
E3 = energy_of(3, Z)
print(f"E(n=3) = {E3:.7f} hartree = {E3 * hartree_eV:.5f} eV")
for nu in (2.8, 3.0):
    kap = Z / nu
    E = energy_of(nu, Z)
    low = exponent_at(-kap, E, l, Z, kap).real
    high = exponent_at(kap, E, l, Z, kap).real
    turn = np.exp(2j * np.pi * low)
    print(f"nu = {nu}: kappa = {kap:.6f} 1/bohr, E = {E:.7f} hartree")
    print(f"  exponent at -kappa {low:.4f}, at +kappa {high:.4f}")
    print(f"  factor for one turn round -kappa: "
          f"{turn.real:.4f} {abs(turn.imag):.4f} (Re, |Im|)")
for n in (3, 30):
    print(f"Separation of singular points, n = {n}: {2*Z/n:.6f} 1/bohr")
cases = (("nu = 2.8", energy_of(2.8, Z)), ("n = 3", E3),
         ("n = 30", energy_of(30, Z)), ("E = 0", 0.0),
         ("k = 0.5", k**2 / 2))
print("U (no unit) from the one contour formula at r = 2, 5, 12 bohr:")
for name, E in cases:
    values = [contour_U(r, E, l, Z) for r in (2.0, 5.0, 12.0)]
    print(f"  {name:9s} A = {prefactor(E, l, Z):.6f} bohr^-3; "
          + ", ".join(f"{v:.6f}" for v in values))
print("Growth coefficient C in bohr^(2+nu):")
for nu in (2.9, 3.0, 3.1):
    print(f"  nu = {nu}: C = {growth_coefficient(nu, l, Z):.5f}")
print("Open loop: limit of r^3 W as r -> 0 (no unit):")
for nu in (2.8, 3.0):
    lim = math.factorial(2 * l) * math.sin(math.pi * (nu - l)) / math.pi
    print(f"  nu = {nu}: {abs(lim):.5f} (absolute value)")
print(f"3p integral of (r^2 U)^2 dr = {bound_norm(3, 1, Z):.4f} bohr^5")
amp, sigma = continuum_constants(k, l, Z)
print(f"Continuum: k = {k} 1/bohr, E = {k**2/2:.4f} hartree "
      f"= {k**2/2*hartree_eV:.5f} eV, eta = {Z/k:.1f}")
print(f"  amplitude a = {amp:.6f} bohr^2, sigma_1 = {sigma:.6f} rad")
for r in (200.0, 800.0):
    u = r**2 * series_U(r, k**2 / 2, l, Z, 60 + int(k * r / 2))
    print(f"  r = {r:.0f} bohr: r^2 U / a = {u/amp:.5f}, "
          f"asymptotic sine = {continuum_wave(r, k, l, Z):.5f}")
print("success")
```

Output:

```
Example: Z = 1, l = 1; lengths in bohr, energies in hartree
Largest scaled error, contour against series: 1.0e-13
E(n=3) = -0.0555556 hartree = -1.51174 eV
nu = 2.8: kappa = 0.357143 1/bohr, E = -0.0637755 hartree
  exponent at -kappa -1.8000, at +kappa 3.8000
  factor for one turn round -kappa: 0.3090 0.9511 (Re, |Im|)
nu = 3.0: kappa = 0.333333 1/bohr, E = -0.0555556 hartree
  exponent at -kappa -2.0000, at +kappa 4.0000
  factor for one turn round -kappa: 1.0000 0.0000 (Re, |Im|)
Separation of singular points, n = 3: 0.666667 1/bohr
Separation of singular points, n = 30: 0.066667 1/bohr
U (no unit) from the one contour formula at r = 2, 5, 12 bohr:
  nu = 2.8  A = -1.163265 bohr^-3; 0.345248, 0.036520, -0.020572
  n = 3     A = -1.185185 bohr^-3; 0.342278, 0.031479, -0.018316
  n = 30    A = -1.331852 bohr^-3; 0.322822, 0.003397, 0.000308
  E = 0     A = -1.333333 bohr^-3; 0.322629, 0.003159, 0.000469
  k = 0.5   A = -1.666667 bohr^-3; 0.281012, -0.031573, 0.006835
Growth coefficient C in bohr^(2+nu):
  nu = 2.9: C = -3.50555
  nu = 3.0: C = 0.00000
  nu = 3.1: C = 5.77310
Open loop: limit of r^3 W as r -> 0 (no unit):
  nu = 2.8: 0.37420 (absolute value)
  nu = 3.0: 0.00000 (absolute value)
3p integral of (r^2 U)^2 dr = 68.3438 bohr^5
Continuum: k = 0.5 1/bohr, E = 0.1250 hartree = 3.40142 eV, eta = 2.0
  amplitude a = 1.513877 bohr^2, sigma_1 = -1.236795 rad
  r = 200 bohr: r^2 U / a = 0.83578, asymptotic sine = 0.82764
  r = 800 bohr: r^2 U / a = 0.82817, asymptotic sine = 0.83438
success
```
